# Why a Peaked Distance Histogram Does Not Mean a Ring-Shaped Blur: test program

```python
# RESULT UNDER TEST: a radial histogram P(r) = 4 pi r^2 rho(r) can peak at r > 0
# while the density rho(r) is highest at the centre: no shell and no ring.
# Symbols: r distance in space, s distance in the wafer plane, x along one axis,
# rho density per volume, S density per wafer area, L density per length,
# k wavenumber, g mean cosine of the scattering angle. Lengths are in nm.
# Model: an electron makes six flights with exponential lengths, then reacts.
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar
from scipy.special import gammaincc, j0

rng = np.random.default_rng(20)
N = 300000
n_flights = 6
mean_flight = 1.0
means = np.full(n_flights, mean_flight)
wavelength, pitch, film = 13.5, 28.0, 30.0
edges = np.arange(0.0, 9.0)
shell_volume = 4*np.pi/3*np.diff(edges**3)
ring_area = np.pi*np.diff(edges**2)


def unit(v):
    return v/np.linalg.norm(v, axis=1)[:, None]


def turn(direction, cosine):
    """Rotate each direction by the given polar cosine, random azimuth."""
    v = rng.normal(size=direction.shape)
    v -= np.sum(v*direction, axis=1)[:, None]*direction
    sine = np.sqrt(np.clip(1-cosine**2, 0, None))
    return unit(cosine[:, None]*direction + sine[:, None]*unit(v))


def walk(lengths, g=0.0, dipole=False):
    """Positions after every flight; dipole emission is along the x axis."""
    if dipole:
        axis = np.tile([1.0, 0.0, 0.0], (N, 1))
        direction = turn(axis, np.cbrt(rng.uniform(-1, 1, N)))
    else:
        direction = unit(rng.normal(size=(N, 3)))
    position = np.zeros((N, 3))
    stages = []
    for i, length in enumerate(lengths):
        if i > 0:
            u = rng.random(N)
            if g == 0:
                cosine = 2*u-1
            else:
                q = (1-g*g)/(1-g+2*g*u)
                cosine = np.clip((1+g*g-q*q)/(2*g), -1, 1)
            direction = turn(direction, cosine)
        position = position + rng.exponential(length, N)[:, None]*direction
        stages.append(position)
    return stages


def fractions(distance):
    return np.histogram(distance, edges)[0]/len(distance)


def radius(p):
    return np.linalg.norm(p, axis=1)


def plane_radius(p):
    return np.hypot(p[:, 0], p[:, 1])


def agree(sampled, expected, size=N):
    error = np.sqrt(expected*(1-expected)/size)
    assert np.all(np.abs(sampled-expected) < 5*error + 1e-5)


def peak(function, low, high):
    return minimize_scalar(lambda t: -function(t), bounds=(low, high),
                           method='bounded', options={'xatol': 1e-7}).x


# Fourier road to the densities of independent flights
k = np.linspace(1e-9, 200, 40001)


def transform(q, lengths):
    result = np.ones_like(q)
    for length in lengths:
        result = result*np.arctan(q*length)/(q*length)
    return result


T = transform(k, means)


def rho(r, t=T):
    return simpson(k**2*t*np.sinc(k*r/np.pi), x=k)/(2*np.pi**2)


def S(s):
    return simpson(k*T*j0(k*s), x=k)/(2*np.pi)


# transform of one flight, from its definition
for q in (0.7, 2.0):
    direct = quad(lambda r: np.exp(-r)*np.sinc(q*r/np.pi), 0, 60, limit=300)[0]
    assert abs(direct-np.arctan(q)/q) < 1e-7

r_grid = np.linspace(0, 30, 601)
rho_grid = np.array([rho(r) for r in r_grid])
P_grid = 4*np.pi*r_grid**2*rho_grid
assert abs(simpson(P_grid, x=r_grid)-1) < 1e-4
assert np.all(np.diff(rho_grid[r_grid <= 12]) < 0)
exact3 = np.array([simpson(P_grid[20*i:20*i+21], x=r_grid[20*i:20*i+21])
                   for i in range(8)])
s_grid = np.linspace(0, 8, 81)
S_grid = np.array([S(s) for s in s_grid])
assert np.all(np.diff(S_grid) < 0)
H_grid = 2*np.pi*s_grid*S_grid
exact2 = np.array([simpson(H_grid[10*i:10*i+11], x=s_grid[10*i:10*i+11])
                   for i in range(8)])

# random walks against the Fourier densities
stages = walk(means)
sites = stages[-1]
f3, f2 = fractions(radius(sites)), fractions(plane_radius(sites))
agree(f3, exact3)
agree(f2, exact2)
d3, d2 = f3/shell_volume, f2/ring_area
assert np.argmax(f3) > 0 and np.argmax(f2) > 0
assert np.all(np.diff(d3) < 0) and np.all(np.diff(d2) < 0)
sigma = np.sqrt(2*np.sum(means**2)/3)
assert abs(sites.std(axis=0).mean()/sigma-1) < 0.01

# at the histogram peak the density falls with logarithmic slope -2
r_peak = peak(lambda r: r*r*rho(r), 0.5, 6)
s_peak = peak(lambda s: s*S(s), 0.3, 6)
h = 1e-3
slope = r_peak*(rho(r_peak+h)-rho(r_peak-h))/(2*h)/rho(r_peak)
assert abs(slope+2) < 2e-3


# Gaussian cloud; its plane density is found by integrating over z
def gauss(r):
    return np.exp(-r*r/(2*sigma**2))/(2*np.pi*sigma**2)**1.5


def gauss_plane(s):
    return 2*quad(lambda z: gauss(np.hypot(s, z)), 0, 12*sigma)[0]


gauss_r = peak(lambda r: r*r*gauss(r), 0.5, 8)
gauss_s = peak(lambda s: s*gauss_plane(s), 0.5, 8)
assert abs(gauss_r-np.sqrt(2)*sigma) < 1e-4
assert abs(gauss_s-sigma) < 1e-4

# line spread: shell formula against the Fourier integral
for x in (0.0, 1.0, 3.0):
    part = r_grid >= x-1e-9
    shells = simpson(P_grid[part]/(2*np.maximum(r_grid[part], 1e-12)),
                     x=r_grid[part])
    fourier = simpson(T*np.cos(k*x), x=k)/np.pi
    assert abs(shells-fourier) < 1e-5


# control: all flights in one line, a true shell
def P_line(r):
    return r**5*np.exp(-r)/120


def rho_line(r):
    return r**3*np.exp(-r)/(480*np.pi)


def S_line(s):
    return 2*quad(lambda z: rho_line(np.hypot(s, z)), 0, 60, limit=200)[0]


line = walk(means, g=1.0)[-1]
agree(fractions(radius(line)),
      np.array([quad(P_line, a, a+1)[0] for a in edges[:-1]]))
agree(fractions(plane_radius(line)),
      np.array([quad(lambda s: 2*np.pi*s*S_line(s), a, a+1)[0]
                for a in edges[:-1]]))
line_spread = fractions(np.abs(line[:, 0]))
agree(line_spread, np.array([quad(lambda x: gammaincc(5, x)/5, a, a+1)[0]
                            for a in edges[:-1]]))
line_P_peak, line_rho_peak = peak(P_line, 1, 12), peak(rho_line, 0.5, 9)
line_S_peak = peak(S_line, 0.05, 8)
assert abs(line_P_peak-5) < 1e-4 and abs(line_rho_peak-3) < 1e-4
assert S_line(line_S_peak) > 1.01*S_line(0.0)

# grating contrast: true cloud and the mistaken thin shell
q = 2*np.pi/pitch
contrast = transform(np.array([q]), means)[0]
contrast_shell = np.sin(q*r_peak)/(q*r_peak)
assert abs(np.cos(q*sites[:, 0]).mean()-contrast) < 2e-3
shell_x = r_peak*unit(sites)[:, 0]
assert abs(np.cos(q*shell_x).mean()-contrast_shell) < 2e-3

print('INPUTS')
energy = constants.h*constants.c/(wavelength*1e-9)/constants.e
print(f'wavelength {wavelength} nm, photon energy {energy:.1f} eV')
print(f'flights {n_flights}, mean flight {mean_flight} nm, walks {N}')
print(f'blur per axis sigma {sigma:.3f} nm')
print('INDEPENDENT FLIGHTS: sampled fraction, Fourier fraction,')
print(' density (1e-3/nm^3), wafer-plane density (1e-3/nm^2)')
for i in range(8):
    print(f' {i}-{i+1} nm: {f3[i]:.4f} {exact3[i]:.4f} '
          f'{1e3*d3[i]:.3f} {1e3*d2[i]:.2f}')
print(f'histogram peak in space {r_peak:.3f} nm, in plane {s_peak:.3f} nm')
print(f'log slope of density at the space peak {slope:.3f}')
print(f'density at centre {1e3*rho(0):.3f}, at histogram peak '
      f'{1e3*rho(r_peak):.3f} (1e-3/nm^3)')
print(f'plane density at centre {1e3*S(0):.2f}, at its histogram peak '
      f'{1e3*S(s_peak):.2f} (1e-3/nm^2)')
print('GAUSSIAN OF EQUAL SIGMA')
print(f'histogram peak in space {gauss_r:.3f} nm, in plane {gauss_s:.3f} nm')
print(f'density at centre {1e3*gauss(0):.3f} (1e-3/nm^3)')
print('STRAIGHT-LINE CONTROL (true shell)')
print(f'peaks: histogram {line_P_peak:.3f} nm, density {line_rho_peak:.3f} nm, '
      f'plane density {line_S_peak:.3f} nm')
print(f'plane density: centre {1e3*S_line(0):.3f}, crest '
      f'{1e3*S_line(line_S_peak):.3f} (1e-3/nm^2)')
print(f'line spread: at 0 nm {gammaincc(5, 0)/10:.4f}, '
      f'at 3 nm {gammaincc(5, 3)/10:.4f} (1/nm)')
print(f'CONTRAST at pitch {pitch} nm: true cloud {contrast:.4f}, '
      f'mistaken shell {contrast_shell:.4f}')

print('FORWARD SCATTERING: g, rms distance (nm),')
print(' density 0-1 and 1-2 nm (1e-3/nm^3), plane density likewise')
print(' (1e-3/nm^2), densest 1 nm bin in space and in plane')
for g in (0.0, 0.25, 0.5, 0.75, 1.0):
    p = sites if g == 0 else line if g == 1 else walk(means, g)[-1]
    pairs = sum(g**(j-i) for i in range(n_flights)
                for j in range(i+1, n_flights))
    rms = np.sqrt(np.mean(radius(p)**2))
    assert abs(rms/np.sqrt(2*mean_flight**2*(n_flights+pairs))-1) < 0.01
    a, b = fractions(radius(p))/shell_volume, fractions(plane_radius(p))/ring_area
    i, j = np.argmax(a), np.argmax(b)
    print(f' {g:.2f} {rms:.2f} | {1e3*a[0]:.2f} {1e3*a[1]:.2f} | '
          f'{1e3*b[0]:.2f} {1e3*b[1]:.2f} | {i}-{i+1} nm, {j}-{j+1} nm')

print('OTHER NEGLECTED EFFECTS')
dip = walk(means, dipole=True)[-1]
along, across = dip[:, 0].std(), dip[:, 1].std()
rest = 2*(n_flights-1)/3
assert abs(along/np.sqrt(rest+6/5)-1) < 0.01
assert abs(across/np.sqrt(rest+2/5)-1) < 0.01
slabs = fractions(np.abs(dip[:, 0]))/2
print(f'dipole first flight: sigma along {along:.3f}, across {across:.3f} nm')
print(f' line spread along it: 0-1 nm {slabs[0]:.4f}, '
      f'1-2 nm {slabs[1]:.4f} (1/nm)')

varied = np.linspace(1.5, 0.5, n_flights)
T_varied = transform(k, varied)
assert np.all(np.diff([rho(r, T_varied) for r in np.arange(0, 12, 0.2)]) < 0)
sigma_varied = np.sqrt(2*np.sum(varied**2)/3)
assert abs(walk(varied)[-1].std(axis=0).mean()/sigma_varied-1) < 0.01
peak_varied = peak(lambda r: r*r*rho(r, T_varied), 0.5, 6)
print(f'mean flights {varied[0]} to {varied[-1]} nm: sigma '
      f'{sigma_varied:.3f} nm, histogram peak {peak_varied:.3f} nm')

all_r = np.concatenate([radius(p) for p in stages])
mixed = fractions(all_r)
near = np.mean(all_r < 0.02)/0.02
assert abs(near-1/(n_flights*mean_flight)) < 0.015
assert np.all(np.diff(mixed/shell_volume) < 0)
print(f'reaction after every flight: P near 0 {near:.3f} 1/nm; fractions')
print(' 0-1, 1-2, 2-3 nm: ' + ', '.join(f'{v:.4f}' for v in mixed[:3]))

depth = rng.uniform(0, film, N) + sites[:, 2]
outside = np.mean((depth < 0) | (depth > film))
mean_r = simpson(r_grid*P_grid, x=r_grid)
assert abs(outside-mean_r/(2*film)) < 0.0025
print(f'mean distance {mean_r:.3f} nm; end points outside a {film:.0f} nm '
      f'film {100*outside:.2f} %')
print('no test failed')
```

Running it gives:

```
INPUTS
wavelength 13.5 nm, photon energy 91.8 eV
flights 6, mean flight 1.0 nm, walks 300000
blur per axis sigma 2.000 nm
INDEPENDENT FLIGHTS: sampled fraction, Fourier fraction,
 density (1e-3/nm^3), wafer-plane density (1e-3/nm^2)
 0-1 nm: 0.0681 0.0681 16.256 55.49
 1-2 nm: 0.2377 0.2376 8.108 32.44
 2-3 nm: 0.2621 0.2621 3.293 15.28
 3-4 nm: 0.1934 0.1932 1.248 6.43
 4-5 nm: 0.1164 0.1170 0.455 2.63
 5-6 nm: 0.0639 0.0631 0.168 1.02
 6-7 nm: 0.0314 0.0316 0.059 0.41
 7-8 nm: 0.0148 0.0150 0.021 0.15
histogram peak in space 2.099 nm, in plane 1.425 nm
log slope of density at the space peak -2.000
density at centre 23.405, at histogram peak 4.985 (1e-3/nm^3)
plane density at centre 67.08, at its histogram peak 35.20 (1e-3/nm^2)
GAUSSIAN OF EQUAL SIGMA
histogram peak in space 2.828 nm, in plane 2.000 nm
density at centre 7.937 (1e-3/nm^3)
STRAIGHT-LINE CONTROL (true shell)
peaks: histogram 5.000 nm, density 3.000 nm, plane density 2.117 nm
plane density: centre 7.958, crest 9.435 (1e-3/nm^2)
line spread: at 0 nm 0.1000, at 3 nm 0.0815 (1/nm)
CONTRAST at pitch 28.0 nm: true cloud 0.9061, mistaken shell 0.9634
FORWARD SCATTERING: g, rms distance (nm),
 density 0-1 and 1-2 nm (1e-3/nm^3), plane density likewise
 (1e-3/nm^2), densest 1 nm bin in space and in plane
 0.00 3.46 | 16.26 8.11 | 55.49 32.44 | 0-1 nm, 0-1 nm
 0.25 3.89 | 10.71 6.36 | 42.61 28.63 | 0-1 nm, 0-1 nm
 0.50 4.47 | 5.88 4.30 | 29.83 23.11 | 0-1 nm, 0-1 nm
 0.75 5.31 | 2.08 2.18 | 17.41 16.20 | 1-2 nm, 0-1 nm
 1.00 6.48 | 0.14 0.55 | 8.38 9.22 | 3-4 nm, 1-2 nm
OTHER NEGLECTED EFFECTS
dipole first flight: sigma along 2.128, across 1.937 nm
 line spread along it: 0-1 nm 0.2041, 1-2 nm 0.1424 (1/nm)
mean flights 1.5 to 0.5 nm: sigma 2.113 nm, histogram peak 2.056 nm
reaction after every flight: P near 0 0.168 1/nm; fractions
 0-1, 1-2, 2-3 nm: 0.2595, 0.2920, 0.2085
mean distance 3.028 nm; end points outside a 30 nm film 5.02 %
no test failed
```
